# Energy and force errors caused by unconverged induced dipoles: a numerical check

```python
"""
Result under test: for U(R,mu) = mu.A.mu/2 - mu.E with relaxed dipoles mu* = A^-1 E
and dipole error delta = mu - mu*,
  energy error                 = delta.A.delta/2                      (quadratic)
  error of fixed-dipole force  = delta.A.mu*' - delta.A'.delta/2      (linear)
  error with dipole derivative = -delta.A.delta' - delta.A'.delta/2   (quadratic if delta' = O(delta))
E: field of the permanent charges; A: inverse polarizability plus dipole-dipole
interaction; prime: derivative with respect to x of ion 0. The part of the energy
that does not contain dipoles cancels from all errors and is left out.
Internal units are Hartree atomic units; printed units are stated.
Derivatives use a tiny imaginary step, which has no subtraction error; they are
checked against real differences and against explicit Coulomb sums.
"""
import math
import numpy as np
from scipy import constants as sc

BOHR = sc.value("Bohr radius") * 1e9              # nm
HARTREE = sc.value("Hartree energy in eV")        # eV
MEV = 1e3 * HARTREE                               # meV
FORCE = HARTREE / BOHR                            # eV/nm
CURV = HARTREE / BOHR**2                          # eV/nm^2
TINY = 1e-20

# Model parameters: rough regime of sodium chloride
spacing_nm = 0.28
shift_nm = np.array([-0.03, 0.01, 0.0])
alpha_cation_nm3, alpha_anion_nm3 = 0.00015, 0.003
corners = np.array([[i, j, k] for i in (0, 1) for j in (0, 1) for k in (0, 1)])
charge = np.where(corners.sum(axis=1) % 2 == 0, 1.0, -1.0)
alpha = np.where(charge > 0, alpha_cation_nm3, alpha_anion_nm3) / BOHR**3
alpha3 = np.repeat(alpha, 3)
R0 = corners * spacing_nm / BOHR
R0[0] += shift_nm / BOHR
N = len(charge)


def field_and_matrix(R):
    E = np.zeros((N, 3), dtype=R.dtype)
    A = np.zeros((N, 3, N, 3), dtype=R.dtype)
    for i in range(N):
        A[i, :, i, :] = np.eye(3) / alpha[i]
        for j in range(N):
            if i != j:
                d = R[i] - R[j]
                r2 = d @ d
                r3 = r2 * np.sqrt(r2)
                E[i] += charge[j] * d / r3
                A[i, :, j, :] = np.eye(3) / r3 - 3 * np.outer(d, d) / (r3 * r2)
    return E.ravel(), A.reshape(3 * N, 3 * N)


def energy(R, mu):
    E, A = field_and_matrix(R)
    return 0.5 * (mu @ A @ mu) - mu @ E


def relaxed(R):
    E, A = field_and_matrix(R)
    return np.linalg.solve(A, E)


def swept(R, sweeps):
    """Direct dipoles alpha*E, then simple iteration sweeps."""
    E, A = field_and_matrix(R)
    mu = alpha3 * E
    for _ in range(sweeps):
        mu = mu + alpha3 * (E - A @ mu)
    return mu


def moved(dx):
    offset = np.zeros((N, 3), dtype=type(dx))
    offset[0, 0] = dx
    return R0 + offset


def fixed_force(R, mu):
    offset = np.zeros((N, 3), dtype=complex)
    offset[0, 0] = 1j * TINY
    return -energy(R + offset, mu).imag / TINY


def full_force(rule):
    R = moved(1j * TINY)
    return -energy(R, rule(R)).imag / TINY


def coulomb_sum(R, mu, length=0.01):
    """Energy and x-force on ion 0, each dipole being a pair of real charges."""
    charges, places = [], []
    for i, m in enumerate(mu.reshape(N, 3)):
        size = np.linalg.norm(m)
        half = 0.5 * length * m / size
        charges += [charge[i], size / length, -size / length]
        places += [R[i], R[i] + half, R[i] - half]
    total = force = 0.0
    for a in range(3 * N):
        for b in range(3 * N):
            both_permanent = a % 3 == 0 and b % 3 == 0
            if a // 3 != b // 3 and not both_permanent:
                d = places[a] - places[b]
                r = math.sqrt(d @ d)
                total += 0.5 * charges[a] * charges[b] / r
                if a // 3 == 0:
                    force += charges[a] * charges[b] * d[0] / r**3
    return total, force


# Relaxed state
E0, A0 = field_and_matrix(R0)
mu0 = relaxed(R0)
U0 = energy(R0, mu0)
F0 = fixed_force(R0, mu0)
root = np.sqrt(alpha3)
scaled_eigs = np.linalg.eigvalsh(root[:, None] * A0 * root[None, :])
radius = max(abs(1 - scaled_eigs))
assert scaled_eigs[0] > 0 and radius < 1

# Functional and fixed-dipole force against explicit Coulomb sums
for trial in (mu0, swept(R0, 0)):
    pair_energy, pair_force = coulomb_sum(R0, trial)
    pair_energy += np.sum(trial**2 / (2 * alpha3))
    # finite pair length gives a relative error of order (length/distance)^2
    assert abs(pair_energy - energy(R0, trial)) < 1e-4 * abs(U0)
    assert abs(pair_force - fixed_force(R0, trial)) < 1e-4 * abs(F0) + 1e-7

# At convergence the fixed-dipole force is minus the slope of the relaxed energy
h = 1e-3
slope = (energy(moved(h), relaxed(moved(h)))
         - energy(moved(-h), relaxed(moved(-h)))) / (2 * h)
assert abs(F0 + slope) < 1e-7

# Derivatives of the matrix and of the relaxed dipoles
dA = field_and_matrix(moved(1j * TINY))[1].imag / TINY
dmu = relaxed(moved(1j * TINY)).imag / TINY
dmu_real = (relaxed(moved(h)) - relaxed(moved(-h))) / (2 * h)
assert np.max(abs(dmu - dmu_real)) < 1e-6

# Curvature difference between fixed and relaxed dipoles
kappa = dmu @ A0 @ dmu
curv_fixed = -(fixed_force(moved(h), mu0) - fixed_force(moved(-h), mu0)) / (2 * h)
curv_relaxed = -(fixed_force(moved(h), relaxed(moved(h)))
                 - fixed_force(moved(-h), relaxed(moved(-h)))) / (2 * h)
assert kappa > 0
assert abs(curv_fixed - curv_relaxed - kappa) < 1e-4 * kappa

# Iteration table: measured errors against the derived formulas
table = []
for k in range(5):
    mu = swept(R0, k)
    delta = mu - mu0
    ddelta = swept(moved(1j * TINY), k).imag / TINY - dmu
    dU = energy(R0, mu) - U0
    dF_fixed = fixed_force(R0, mu) - F0
    dF_full = full_force(lambda R: swept(R, k)) - F0
    residual = E0 - A0 @ mu
    linear = delta @ A0 @ dmu
    second = -0.5 * delta @ dA @ delta
    assert abs(dU - 0.5 * delta @ A0 @ delta) < 1e-14
    assert abs(dU - 0.5 * residual @ np.linalg.solve(A0, residual)) < 1e-14
    assert abs(dF_fixed - linear - second) < 1e-14
    assert abs(dF_full + delta @ A0 @ ddelta - second) < 1e-14
    assert abs(linear) <= math.sqrt(2 * kappa * dU) * (1 + 1e-3)
    table.append((k, np.linalg.norm(delta) / np.linalg.norm(mu0),
                  dU, dF_fixed, dF_full, linear, second))


# Work of the fixed-dipole force when ion 0 goes once round a circle
circle_nm = 0.02


def path(angle):
    offset = np.zeros((N, 3), dtype=type(angle))
    offset[0, 0] = circle_nm / BOHR * np.cos(angle)
    offset[0, 1] = circle_nm / BOHR * np.sin(angle)
    return R0 + offset


def loop_work(rule, points=16):
    by_force = by_residual = 0.0
    for angle in 2 * np.pi * np.arange(points) / points:
        R, R_step = path(float(angle)), path(complex(angle, TINY))
        mu = rule(R)
        E, A = field_and_matrix(R)
        by_force -= energy(R_step, mu).imag / TINY
        by_residual += (A @ mu - E) @ (rule(R_step).imag / TINY)
    weight = 2 * np.pi / points
    return by_force * weight, by_residual * weight


work_relaxed = loop_work(relaxed)[0]
assert abs(work_relaxed) < 1e-13
works = []
for k in range(3):
    by_force, by_residual = loop_work(lambda R: swept(R, k))
    assert abs(by_force - by_residual) < 1e-13
    assert abs(by_force) > 1e3 * abs(work_relaxed)
    works.append(by_force)
loop_shift = loop_work(lambda R: swept(R, 0), 32)[0] - works[0]
assert abs(loop_shift) < 1e-6 * abs(works[0])


# Scaling exponents when the error of the direct dipoles is shrunk by a factor s
def blend(R, s):
    return (1 - s) * relaxed(R) + s * swept(R, 0)


def exponent(error):
    return math.log10(abs(error(1e-2) / error(1e-3)))


direct_error = swept(R0, 0) - mu0
orthogonal = direct_error - dmu * (dmu @ A0 @ direct_error) / kappa
orthogonal *= np.linalg.norm(mu0) / np.linalg.norm(orthogonal)
exponents = {
    "variational energy": (2, exponent(lambda s: energy(R0, blend(R0, s)) - U0)),
    "shortcut energy -mu.E/2": (1, exponent(lambda s: -0.5 * E0 @ blend(R0, s) - U0)),
    "force, no dipole derivative": (
        1, exponent(lambda s: fixed_force(R0, blend(R0, s)) - F0)),
    "force, with dipole derivative": (
        2, exponent(lambda s: full_force(lambda R: blend(R, s)) - F0)),
    "fixed force, A-orthogonal error": (
        2, exponent(lambda s: fixed_force(R0, mu0 + s * orthogonal) - F0)),
    "closed-loop work": (
        1, exponent(lambda s: loop_work(lambda R: blend(R, s))[0])),
}
for expected, found in exponents.values():
    # next-order terms shift the exponent by about one hundredth
    assert abs(found - expected) < 0.03

# Stale dipoles: ion 0 moves, the dipoles stay at their old values
stale_nm = 0.001
R_new = moved(stale_nm / BOHR)
mu_new = relaxed(R_new)
stale_dU = energy(R_new, mu0) - energy(R_new, mu_new)
stale_dF = fixed_force(R_new, mu0) - fixed_force(R_new, mu_new)
stale_bound = math.sqrt(2 * kappa * stale_dU)
# corrections are of order (move / ion distance) times a small integer
assert abs(abs(stale_dF) / stale_bound - 1) < 0.05

# Size of neglected effects, with rough assumed parameters
damping_per_nm, quad_nm5, gamma_au, thermal_nm = 33.0, 4e-5, 1e4, 0.01
E_damped = E0.reshape(N, 3).copy()
quad_energy = hyper_energy = 0.0
local_field = np.linalg.norm((mu0 / alpha3).reshape(N, 3), axis=1)
for i in np.where(charge < 0)[0]:
    gradient = np.zeros((3, 3))
    for j in range(N):
        if j != i:
            d = R0[i] - R0[j]
            r = np.linalg.norm(d)
            gradient += charge[j] * (3 * np.outer(d, d) - r**2 * np.eye(3)) / r**5
            if charge[j] > 0:
                x = damping_per_nm * BOHR * r
                lost = math.exp(-x) * sum(x**n / math.factorial(n) for n in range(5))
                E_damped[i] -= lost * charge[j] * d / r**3
    quad_energy -= quad_nm5 / BOHR**5 * np.sum(gradient**2) / 12
    hyper_energy -= gamma_au * local_field[i]**4 / 24
E_damped = E_damped.ravel()
damping_change = -0.5 * E_damped @ np.linalg.solve(A0, E_damped) - U0
thermal_change = (energy(moved(thermal_nm / BOHR), relaxed(moved(thermal_nm / BOHR)))
                  - U0)

print(f"ion spacing: {spacing_nm} nm; ions: {N}")
print(f"shift of cation 0 (x, y, z): {shift_nm.tolist()} nm")
print(f"polarizability, anion: {alpha_anion_nm3} nm^3")
print(f"polarizability, cation: {alpha_cation_nm3} nm^3")
print(f"smallest eigenvalue of scaled A: {scaled_eigs[0]:.4f}")
print(f"largest eigenvalue of scaled A: {scaled_eigs[-1]:.4f}")
print(f"spectral radius of one sweep: {radius:.4f}")
print(f"norm of relaxed dipole vector: {np.linalg.norm(mu0) * BOHR:.5f} e nm")
print(f"relaxed induction energy: {U0 * HARTREE:.5f} eV")
print(f"relaxed induction force, x of ion 0: {F0 * FORCE:.5f} eV/nm")
print(f"norm of dipole derivative mu*': {np.linalg.norm(dmu):.5f} e")
print("k = sweeps after the direct dipoles")
print("k | relative dipole error | energy error (meV)")
for k, rel, dU, *_ in table:
    print(f"{k} | {rel:.3e} | {dU * MEV:.3e}")
print("k | force error (meV/nm): no derivative | with derivative")
for k, _, _, fixed, full, *_ in table:
    print(f"{k} | {fixed * FORCE * 1e3:.3e} | {full * FORCE * 1e3:.3e}")
print(f"k=0 linear part of force error: {table[0][5] * FORCE * 1e3:.4f} meV/nm")
print(f"k=0 quadratic part of force error: {table[0][6] * FORCE * 1e3:.4f} meV/nm")
print("exponents of the error in the dipole error:")
for name, (_, found) in exponents.items():
    print(f"  {name}: {found:.4f}")
print(f"induction curvature, fixed dipoles: {curv_fixed * CURV:.4f} eV/nm^2")
print(f"induction curvature, relaxed dipoles: {curv_relaxed * CURV:.4f} eV/nm^2")
print(f"kappa = mu*'.A.mu*': {kappa * CURV:.4f} eV/nm^2")
print(f"stale dipoles, move of ion 0: {stale_nm} nm")
print(f"stale dipoles, energy error: {stale_dU * MEV:.5f} meV")
print(f"stale dipoles, force error: {stale_dF * FORCE * 1e3:.3f} meV/nm")
print(f"stale dipoles, sqrt(2 kappa dU): {stale_bound * FORCE * 1e3:.3f} meV/nm")
print(f"circle radius for loop work: {circle_nm} nm")
for k, work in enumerate(works):
    print(f"loop work, k={k}: {work * MEV:.4e} meV")
print(f"loop work, relaxed dipoles: {work_relaxed * MEV:.1e} meV")
print(f"loop work k=0, shift 16 to 32 points: {loop_shift * MEV:.1e} meV")
print(f"assumed damping {damping_per_nm} /nm: energy {damping_change * MEV:+.1f} meV")
print(f"assumed quadrupole pol. {quad_nm5} nm^5: {quad_energy * MEV:+.1f} meV")
print(f"largest local field at an anion: "
      f"{local_field[charge < 0].max() * FORCE:.2f} V/nm")
print(f"assumed gamma {gamma_au:.0f} a.u.: energy {hyper_energy * MEV:+.1f} meV")
print(f"ion 0 moved {thermal_nm} nm in x: energy {thermal_change * MEV:+.1f} meV")
print(f"kT at 300 K: {sc.k * 300 / sc.e * 1e3:.2f} meV")
print("every check passed")
```

Printed output:

```
ion spacing: 0.28 nm; ions: 8
shift of cation 0 (x, y, z): [-0.03, 0.01, 0.0] nm
polarizability, anion: 0.003 nm^3
polarizability, cation: 0.00015 nm^3
smallest eigenvalue of scaled A: 0.8446
largest eigenvalue of scaled A: 1.3015
spectral radius of one sweep: 0.3015
norm of relaxed dipole vector: 0.05214 e nm
relaxed induction energy: -0.83927 eV
relaxed induction force, x of ion 0: 3.39147 eV/nm
norm of dipole derivative mu*': 0.26991 e
k = sweeps after the direct dipoles
k | relative dipole error | energy error (meV)
0 | 1.855e-01 | 4.156e+01
1 | 6.094e-02 | 3.674e+00
2 | 1.809e-02 | 3.333e-01
3 | 5.467e-03 | 3.029e-02
4 | 1.647e-03 | 2.753e-03
k | force error (meV/nm): no derivative | with derivative
0 | 9.084e+02 | -2.821e+02
1 | -2.774e+02 | -2.836e+01
2 | 8.679e+01 | -2.789e+00
3 | -2.597e+01 | -2.717e-01
4 | 7.893e+00 | -2.633e-02
k=0 linear part of force error: 912.7152 meV/nm
k=0 quadratic part of force error: -4.2894 meV/nm
exponents of the error in the dipole error:
  variational energy: 2.0000
  shortcut energy -mu.E/2: 1.0000
  force, no dipole derivative: 1.0000
  force, with dipole derivative: 2.0000
  fixed force, A-orthogonal error: 2.0000
  closed-loop work: 0.9966
induction curvature, fixed dipoles: 11.1313 eV/nm^2
induction curvature, relaxed dipoles: -26.8260 eV/nm^2
kappa = mu*'.A.mu*': 37.9574 eV/nm^2
stale dipoles, move of ion 0: 0.001 nm
stale dipoles, energy error: 0.01908 meV
stale dipoles, force error: -38.262 meV/nm
stale dipoles, sqrt(2 kappa dU): 38.059 meV/nm
circle radius for loop work: 0.02 nm
loop work, k=0: -4.5402e-03 meV
loop work, k=1: 6.9069e-02 meV
loop work, k=2: -5.1440e-02 meV
loop work, relaxed dipoles: -3.1e-12 meV
loop work k=0, shift 16 to 32 points: 1.1e-12 meV
assumed damping 33.0 /nm: energy +144.3 meV
assumed quadrupole pol. 4e-05 nm^5: -44.3 meV
largest local field at an anion: 12.89 V/nm
assumed gamma 10000 a.u.: energy -15.7 meV
ion 0 moved 0.01 nm in x: energy -35.3 meV
kT at 300 K: 25.85 meV
every check passed
```
